# Quantum nucleation of a kink pair on a driven string

## Premises

I take an infinitely long, undamped string with transverse displacement $u(x,t)$, mass $\rho$ per unit length and tension $\kappa$. It lies in a pinning potential of period $h$, and a stress $\sigma$ acting over a width $b$ pushes it with a force $\sigma b$ per unit length. The Lagrangian per unit length is

$$\mathcal L=\frac{\rho}{2}u_t^2-\frac{\kappa}{2}u_x^2-V_0\left(1-\cos\frac{2\pi u}{h}\right)+\sigma b\,u .$$

The wave speed is $c=\sqrt{\kappa/\rho}$. Advancing a segment by one period releases the energy $f=\sigma bh$ per unit length.

I assume that the string starts in thermal equilibrium within one valley, at temperature $T$; $k$ is Boltzmann's constant. I use the semiclassical theory of metastable decay, in which the nucleation rate per unit length is $J\propto e^{-B}$ for $B\gg1$. Here $\hbar B$ is the Euclidean action of the bounce, measured from that of the string at rest in the valley. The bounce is the saddle point of least action that has one negative mode and is periodic in the imaginary time $\tau=it$ with period $\hbar/kT$. My aim is the exponent $B$.

## Scales and the kink

I introduce

$$\phi=\frac{2\pi u}{h},\qquad w=\frac{h}{2\pi}\sqrt{\frac{\kappa}{V_0}},\qquad s=\frac{\sigma}{\sigma_P},\qquad \sigma_P=\frac{2\pi V_0}{bh}.$$

In units of $V_0$ the potential becomes $U(\phi)=1-\cos\phi-s\phi$. It has a minimum at $\phi_0=\arcsin s$, which disappears at $s=1$, so $\sigma_P$ is the Peierls stress. With $y=c\tau$, $X=x/w$ and $Y=y/w$, the kinetic and elastic terms acquire the same coefficient:

$$B=\frac g8\int dX\,dY\left[\frac12(\nabla\phi)^2+U(\phi)-U(\phi_0)\right],\qquad g=\frac{8V_0w^2}{\hbar c}=\frac{2\kappa h^2}{\pi^2\hbar c}. \tag{1}$$

The integrand is isotropic in the $(x,y)$ plane, and the period in $y$ is $\hbar c/kT$.

At $s=0$ a static solution obeys $\phi_{XX}=\sin\phi$. For a solution joining neighbouring valleys the first integral is $\phi_X^2/2=1-\cos\phi$, which gives the kink $\phi=4\arctan e^X$ of width $w$. Its gradient and potential energies are equal, so

$$E_k=V_0w\int\phi_X^2\,dX=V_0w\int_0^{2\pi}2\sin\frac\phi2\,d\phi=8V_0w .$$

Hence $g=E_kw/\hbar c$.

For $0<s<1$ the static saddle leaves $\phi_0$, turns at the next point $\phi_1$ with $U(\phi_1)=U(\phi_0)$, and returns. The first integral is now $\phi_X^2/2=U(\phi)-U(\phi_0)$. Adding the two halves gives the thermal barrier

$$\Delta E=\frac{E_k}{4}\int_{\phi_0}^{\phi_1}\sqrt{2\,[U(\phi)-U(\phi_0)]}\;d\phi . \tag{2}$$

As $s\to0$ the integral tends to the kink integral, and $\Delta E\to2E_k$.

## Weak drive at zero temperature

For $s\ll1$ I describe the bounce as a region of the $(x,y)$ plane in which the string has advanced by one period. My premise is that the size and radius of curvature of this region are large compared with $w$. By isotropy its boundary has the kink profile along the normal and costs $E_k$ per unit length in any orientation. The interior gains $f$ per unit area. For perimeter $P$ and area $A$,

$$\hbar cB=E_kP-fA . \tag{3}$$

A small outward displacement $\delta n$ of a boundary with local curvature $K$ changes this by $\oint(E_kK-f)\,\delta n\,dl$. Stationarity therefore requires the constant curvature $K=f/E_k$, and the bounce is a circle of radius

$$R=\frac{E_k}{f}=\frac{4w}{\pi s}.$$

The last form uses $f=2\pi V_0s$ and shows that $s\ll1$ secures $R\gg w$.

For a circle of radius $r$, expression (3) is $2\pi rE_k-\pi r^2f$. It has a maximum at $r=R$, so dilation is a negative mode. A distortion $r=R+\zeta\cos n\alpha$, with polar angle $\alpha$ and $n\ge1$, adds $\pi n^2\zeta^2/2R$ to $P$ and $\pi\zeta^2/2$ to $A$ at second order. Expression (3) then changes by $\pi f\zeta^2(n^2-1)/2$, which vanishes for translations and is positive for $n\ge2$. The circle thus has one negative mode, and its exponent is

$$B_0=\frac{\pi E_k^2}{\hbar cf}=\frac{4g}{s},\qquad J\propto\exp\left(-\frac{\pi E_k^2}{\hbar cf}\right). \tag{4}$$

## Weak drive at finite temperature

I place the kink and antikink at $x=\pm r(y)$ and write $r'=dr/dy$. Equation (3) becomes

$$\hbar cB=\int dy\left[2E_k\sqrt{1+r'^2}-2fr\right].$$

The integrand has no explicit dependence on $y$, so the quantity

$$E=\frac{2E_k}{\sqrt{1+r'^2}}-2fr \tag{5}$$

is conserved. At $r'=0$ it equals the energy of a pair at rest, which identifies it as the energy at which the pair tunnels. The momentum $p$ conjugate to $r$ satisfies

$$cp=\frac{2E_kr'}{\sqrt{1+r'^2}},\qquad c|p|=\sqrt{4E_k^2-(E+2fr)^2}.$$

The integrand equals $cpr'+E$. Over one period, therefore,

$$B=\frac{E}{kT}+\frac{W(E)}{\hbar},\qquad W=\oint p\,dr ,$$

and $e^{-B}$ is a Boltzmann factor times a tunnelling probability.

I set $\varepsilon=E/2E_k$, with $0\le\varepsilon<1$. The outer turning point, where $p=0$, is $r=R(1-\varepsilon)$. The inner one lies at $r$ of order $w$, where kink and antikink overlap and the static energy falls from about $2E_k$ to zero. I put it at $r=0$, under the premise $R(1-\varepsilon)\gg w$. The substitution $z=\varepsilon+r/R$ gives

$$\frac W\hbar=\frac{4E_k^2}{\hbar cf}\int_\varepsilon^1\sqrt{1-z^2}\,dz=\frac{2B_0}{\pi}\left(\arccos\varepsilon-\varepsilon\sqrt{1-\varepsilon^2}\right).$$

By Laplace's method, the thermal sum over $E$ is governed by the minimum of $B$. I define

$$kT_0=\frac{\hbar c}{2R}=\frac{\hbar cf}{2E_k},\qquad \theta=\frac{T_0}{T}. \tag{6}$$

Then $E/kT=4B_0\theta\varepsilon/\pi$, and

$$\frac{dB}{d\varepsilon}=\frac{4B_0}{\pi}\left(\theta-\sqrt{1-\varepsilon^2}\right).$$

For $T\le T_0$ this derivative is nowhere negative. The minimum is at $\varepsilon=0$, and the exponent stays at $B_0$. By (6), this is the range in which the diameter $2R$ fits within the period $\hbar c/kT$.

For $T>T_0$ the derivative passes from negative to positive at $\varepsilon=\sqrt{1-\theta^2}$, where $\arccos\varepsilon=\arcsin\theta$. Adding the two terms of $B$ gives

$$B(T)=\begin{cases}B_0, & T\le T_0,\\ \dfrac{2B_0}{\pi}\left(\arcsin\theta+\theta\sqrt{1-\theta^2}\right), & T>T_0.\end{cases} \tag{7}$$

The two branches meet at $\theta=1$. Equation (5) is solved by $(r+R\varepsilon)^2+y^2=R^2$, so above $T_0$ the bounce is a lens bounded by two arcs of radius $R$. Its extent in $y$ is $2R\theta=\hbar c/kT$, one full period.

For small $\theta$ the bracket in (7) is $2\theta-\theta^3/3+\dots$. Since $4B_0\theta/\pi=2E_k/kT$,

$$B=\frac{2E_k}{kT}\left(1-\frac{T_0^2}{6T^2}+\dots\right).$$

The rate thus tends to the activated form $J\propto\exp(-2E_k/kT)$, in agreement with the weak-drive limit of (2). The premise $R(1-\varepsilon)\gg w$ here reads $\theta^2\gg 2w/R$, which holds at any fixed temperature ratio as $s\to0$.

## Drive near the Peierls stress

I now take $\delta=1-\sigma/\sigma_P\ll1$ and return to (1). With $\phi=\pi/2+\chi$, the slope of the potential is

$$U'=\cos\chi-s=\delta-\frac{\chi^2}{2}+O(\chi^4).$$

The minimum lies at $\chi=-a$, where $a=\sqrt{2\delta}$. For $\chi$ of order $a$ the quartic term is of relative order $\delta$, and I drop it. Setting $\chi=-a+2a\psi$ and integrating from the minimum gives

$$U(\phi)-U(\phi_0)=4a^3\left(\frac{\psi^2}{2}-\frac{\psi^3}{3}\right).$$

In the coordinates $\mathbf Z=\sqrt a\,(X,Y)$ the gradient term carries the same factor $4a^3$, and each integration contributes $a^{-1/2}$. A saddle that varies in $d$ dimensions therefore gives the integral $4a^{3-d/2}I_d$, where

$$I_d=\int d^dZ\left[\frac12(\nabla\psi)^2+\frac{\psi^2}{2}-\frac{\psi^3}{3}\right],\qquad \nabla^2\psi=\psi-\psi^2 .$$

For the static saddle and for the bounce at $T=0$ no parameter remains, so in these two cases $I_d$ is a pure number.

**Thermal barrier.** For $d=1$ the solution is $\psi=\tfrac32\,\mathrm{sech}^2(Z/2)$. The first integral $\psi_Z^2=\psi^2-2\psi^3/3$ gives

$$I_1=2\int_0^{3/2}\psi\sqrt{1-\frac{2\psi}{3}}\;d\psi=\frac65 .$$

Multiplying $4a^{5/2}I_1$ by the energy unit $V_0w=E_k/8$, I obtain

$$\Delta E=\frac35E_k\left[2\left(1-\frac{\sigma}{\sigma_P}\right)\right]^{5/4}. \tag{8}$$

**Bounce action.** At $T=0$ the saddle has $d=2$, and (1) gives $B=(g/8)\,4a^2I_2$. With $a^2=2\delta$ this is

$$B_P=I_2\,\frac{E_kw}{\hbar c}\left(1-\frac{\sigma}{\sigma_P}\right). \tag{9}$$

To bound $I_2$ I insert $\psi=\nu\,q(|\mathbf Z|/\lambda)$ with a fixed positive shape $q$. Let $G$, $N$ and $C$ be the integrals of $(\nabla q)^2$, $q^2$ and $q^3$ over the plane at $\lambda=1$. The functional becomes

$$\frac{\nu^2G}{2}+\lambda^2\left(\frac{\nu^2N}{2}-\frac{\nu^3C}{3}\right).$$

It is stationary at $\nu=3N/2C$ and $\lambda^2=2G/N$, where it equals $9GN^2/8C^2$. By Weinstein's theorem on the Gagliardo–Nirenberg inequality, the positive decaying solution minimises this quotient, so a trial shape gives an upper bound. For $q=\mathrm{sech}^2|\mathbf Z|$,

$$N=\frac\pi3(4\ln2-1),\qquad C=\frac{\pi}{30}(32\ln2-11),\qquad G=4(N-C).$$

These give the upper bound 7.752 for $I_2$.

**Range of the static saddle.** Fluctuations about the $d=1$ solution are governed by the operator $-\partial_Z^2+1-3\,\mathrm{sech}^2(Z/2)$. Its nodeless eigenfunction $\mathrm{sech}^3(Z/2)$ has eigenvalue $-5/4$. The next eigenfunction is the translation mode, with one node and eigenvalue zero. A modulation $\cos(2\pi kT\tau/\hbar)$ adds $(2\pi wkT/\hbar c)^2/a$ to each eigenvalue. The static saddle therefore has a single negative mode above

$$kT_1=\frac{\sqrt5}{4\pi}\,\frac{\hbar c}{w}\,(2\delta)^{1/4}. \tag{10}$$

In that range I take it as the bounce, with $B=\Delta E/kT$. Below $T_1$ it has further negative modes and ceases to qualify.

## Illustration: a domain wall in a thin Co film

I model the wall as an undamped string with a rigid profile and constant mass, in a film of thickness $b$. A nucleated pair that spreads along the wall advances $\phi$ by $2\pi$, which is one phase slip. The tension is $\kappa=\gamma b$, with $\gamma$ the wall energy per unit area. A field $H$ along the magnetisation of one of the two antiparallel domains lowers the energy by $2\mu_0M_sH$ per unit volume swept, where $M_s$ is the saturation magnetisation. Hence $\sigma=2\mu_0M_sH$ and $s=H/H_P$, with $H_P$ the depinning field.

All the following parameters are assumed, and the results belong to this model film.

| Assumed parameter | Value |
|---|---|
| Thickness $b$ | 1 nm |
| Wall energy $\gamma$ | 10 mJ/m² |
| Magnetisation $M_s$ | 10⁶ A/m |
| Wave speed $c$ | 100 m/s |
| Pinning period $h$ | 0.3 nm |
| Depinning field $\mu_0H_P$ | 1 mT |

They give a kink width $w$ = 15.5 nm, a kink energy $E_k$ = 0.0737 meV and $g$ = 17.3.

At the weak drive $s$ = 0.05, the circle has radius $R$ = 393 nm, or 25.5 kink widths. Equations (4) and (6) give $B_0$ = 1380 up to $T_0$ = 0.971 mK. 

Near depinning, at $\delta$ = 0.1, equation (8) gives $\Delta E/k$ = 68.6 mK, while quadrature of (2) with the full sinusoidal potential gives 69.9 mK. Equation (10) gives $T_1$ = 5.88 mK, where the activated exponent from (8) is 11.7. With the trial value of $I_2$, the cubic approximation (9) estimates the zero-temperature exponent as 13.4. Within the weak-drive approximation (4) and the cubic approximation (9), raising the field from 0.050 mT to 0.90 mT thus lowers the tunnelling exponent of the model wall by a factor of roughly 103.